# Inverse-time purge pressure from a uniform distribution of wall desorption energies, part 2

A reactor dosed with a precursor is purged while its walls still release molecules. The question is how long the partial pressure \(p\) takes to fall from \(p_0=0.20\) Pa to the target \(10^{-4}\) Pa. Units are SI, with desorption energies in electronvolts.

At \(t=0\) the wall, of area \(A\), holds \(N_0\) molecules spread evenly in energy from \(E_1\) to \(E_2\), which assumes equally filled sites. Desorption is first order, with rate \(k(E)=\nu e^{-E/k_BT}\). The fastest and slowest rates are \(k_1=1/\tau_1\) and \(k_2=1/\tau_2\), and \(w=(E_2-E_1)/k_BT=\ln(k_1/k_2)\). Without readsorption the release rate is

\[
Q(t)=\frac{N_0}{w}\,\frac{e^{-k_2t}-e^{-k_1t}}{t}. \tag{1}
\]

In the inverse-time window, well inside \(\tau_1\ll t\ll\tau_2\), \(Q\simeq N_0/(wt)\), and the number \(N(t)\) left on the wall obeys

\[
\frac{N(t)}{N_0}\simeq\frac{-\ln(k_1t)+w-\gamma}{w}
=1-\frac{\ln(k_1t)+\gamma}{w}, \tag{6}
\]

where \(\gamma=0.577\) is Euler's constant.

The well-mixed ideal gas holds \(g(t)\) molecules in volume \(V\), with \(g(0)=g_0\) and \(p=gk_BT/V\). The volumetric purge flow is \(S\), and the flush time is \(\tau_g=V/S\). The "full solution" is that of \(dg/dt=Q-g/\tau_g\) with \(Q\) from (1). For \(t\gg\tau_g\) in the window,

\[
p(t)\simeq\frac{k_BTQ(t)}{S}\left(1+\frac{\tau_g}{t}\right)
\simeq\frac{k_BTN_0}{wSt}. \tag{10}
\]

The factor \(1+\tau_g/t\) is the gas lag. "Direct propagation" means following 240 discrete wall classes coupled to the gas numerically.

In the example \(T=400\) K, \(E_1=0.90\) eV, \(E_2=1.30\) eV, \(\nu=10^{13}\ \mathrm{s^{-1}}\), \(w=11.6\), \(\tau_1=0.0219\) s, \(\tau_2=2.39\times10^3\) s, \(V=2.0\times10^{-3}\ \mathrm{m^3}\), \(S=2.0\times10^{-2}\ \mathrm{m^3/s}\), \(\tau_g=0.10\) s, \(A=0.20\ \mathrm{m^2}\) and \(N_0=2.0\times10^{17}\). Flushing alone would reach the target in 0.76 s. The numerical output also lists a test with initial density proportional to \(e^{-\alpha(E-E_1)/k_BT}\).

### The purge time without readsorption

The initial gas contains \(g_0=7.24\times10^{16}\) molecules at 0.20 Pa. Its ideal-gas relation supplies

\[
k_BT=\frac{p_0V}{g_0}
=\frac{0.20\times2.0\times10^{-3}}{7.24\times10^{16}}\ \mathrm J
=5.52\times10^{-21}\ \mathrm J .
\]

Equation (10) then gives

\[
pt\simeq\frac{5.52\times10^{-21}\times2.0\times10^{17}}
{11.6\times2.0\times10^{-2}}
=4.76\times10^{-3}\ \mathrm{Pa\,s}.
\]

For the target \(10^{-4}\) Pa, the estimated purge time is 47.6 s. The full solution gives 46.8 s, while flushing alone gave 0.76 s.

The small difference can be traced. At 46.8 s, the emptying of the strongest sites reduces the release by \(e^{-t/\tau_2}=0.981\), and gas lag multiplies the pressure by 1.002. Their product, 0.983, is the ratio of the two purge times.

The pressures show where the law holds:

- At 0.1 s the pressure is 0.129 Pa, against 0.048 Pa from the inverse-time law. Of the 0.129 Pa, \(0.20e^{-1}=0.074\) Pa is original gas.
- At 1 s it is \(5.4\times10^{-3}\) Pa, 13% above the law. The original gas is now negligible, and the excess is mainly lag.
- At 10 s it is \(4.79\times10^{-4}\) Pa, 0.6% above the law.
- At 100 s it is \(4.57\times10^{-5}\) Pa, 4% below it.
- At 1000 s it is \(3.1\times10^{-6}\) Pa, 34% below it.

The pressure law therefore begins later than the release law, since the gas must also have been flushed. Within the common window, halving the permitted pressure doubles the purge time. Raising \(S\) lowers the pressure in proportion, but does not empty the wall faster in this model.

### Letting molecules return to the wall

So far every desorbed molecule has been pumped away. Whether this is justified depends on a competition between the pump and the wall. A gas of number density \(g/V\) and mean molecular speed \(\bar v\) strikes a wall of area \(A\) at the rate \(A\bar vg/(4V)\). If a fraction \(\sigma\) sticks, the capture rate is \(Cg/V\), with

\[
C=\frac{\sigma A\bar v}{4},\qquad
\bar v=\sqrt{\frac{8k_BT}{\pi m}} .
\]

Here \(m\) is the molecular mass. The quantity \(C\) is a volumetric flow onto the wall and can be compared directly with \(S\).

For a mass of 100 u at 400 K, \(\bar v=291\) m/s. A sticking probability of only 0.001 gives

\[
C=\frac{0.001\times0.20\times291}{4}\ \mathrm{m^3/s}=0.0146\ \mathrm{m^3/s},
\]

which is comparable with \(S=0.020\ \mathrm{m^3/s}\). Neglecting readsorption in this reactor thus requires a sticking probability well below 0.001. Such weak sticking also makes the wall slow to load. With \(\sigma=10^{-4}\) and a dose at 0.20 Pa, depositing \(N_0\) molecules takes at least \(N_0V/(Cg_0)=3.8\) s. Sites with shorter release times then end up underfilled, so the pressures listed above for 10 s and earlier overstate those of a wall loaded in this way. Equal filling, and with it the inverse-time law, applies only to purge times well beyond the dose time.

The wall sites are now taken to be spread evenly in energy between \(E_1\) and \(E_2\). Two further assumptions simplify the next model. Few sites are occupied, which keeps the equations linear, and sticking does not depend on the desorption energy of the site, so captured molecules are spread evenly over the band. With \(n(E,t)\) the number on the wall per unit energy,

\[
\frac{\partial n}{\partial t}=-k(E)n+\frac{1}{E_2-E_1}\frac{C}{V}g,
\]

\[
\frac{dg}{dt}=\int_{E_1}^{E_2}k(E)n\,dE-\frac{S+C}{V}g .
\]

Integrating the first equation over energy and adding the second cancels desorption and capture. The total then changes at the rate \(-Sg/V\), as it should.

### Solving the coupled balances

Use the Laplace transform \(\hat f(s)=\int_0^\infty e^{-st}f(t)\,dt\), under which \(df/dt\) becomes \(s\hat f-f(0)\). Since \(n(E,0)=N_0/(E_2-E_1)\), the wall equation gives

\[
\hat n(E,s)=\frac{1}{E_2-E_1}\,\frac{N_0+C\hat g/V}{s+k(E)} .
\]

The transformed desorption rate is therefore \((N_0+C\hat g/V)K(s)\), where

\[
K(s)=\frac{1}{E_2-E_1}\int_{E_1}^{E_2}\frac{k\,dE}{s+k}
=\frac1w\int_{k_2}^{k_1}\frac{dk}{s+k}
=\frac1w\ln\frac{s+k_1}{s+k_2}. \tag{11}
\]

The gas equation becomes

\[
s\hat g-g_0=\left(N_0+\frac CV\hat g\right)K-\frac{S+C}{V}\hat g .
\]

Collecting the terms in \(\hat g\),

\[
\hat g(s)=\frac{g_0+N_0K(s)}{s+\dfrac{S+C}{V}-\dfrac CVK(s)}. \tag{12}
\]

At \(s=0\), \(K=1\), and equation (12) gives \(\int_0^\infty g\,dt=(g_0+N_0)V/S\). Multiplication by \(S/V\) shows that all \(g_0+N_0\) molecules are eventually pumped out. Readsorption delays them without changing their number. Numerical inversion of equation (12) agrees with the direct propagation of wall classes within 0.2% at 1, 10 and 100 s, for both sticking probabilities used here.

### The logarithmic correction

Define \(r=C/(S+C)\), the probability that a gas molecule is captured before it is pumped away. At times long compared with \(\tau_g\), the leading \(s\) in the denominator of (12) can be dropped. The transformed outflow \(S\hat g/V\) is then

\[
(1-r)\frac{g_0+N_0K}{1-rK}
=(1-r)g_0+(1-r)(N_0+rg_0)\frac{K}{1-rK}.
\]

Putting the right side over the common denominator \(1-rK\) confirms the equality: the terms in \(rg_0K\) cancel. The constant first term is original gas pumped out promptly. The captured part, \(rg_0\), joins the wall inventory and appears in the second term.

Inside the window, the relevant \(s\) is of order \(1/t\) and lies between \(k_2\) and \(k_1\). Equation (11) then reduces to \(K\simeq\ell/w\), with \(\ell=\ln(k_1/s)\). Let \(M(t)\) be the number pumped out from the wall inventory up to time \(t\). Integration over time divides a transform by \(s\), so

\[
\hat M(s)=\frac{G(\ell)}{s},\qquad
G(\ell)=(1-r)(N_0+rg_0)\frac{\ell/w}{1-r\ell/w}.
\]

To invert a slowly varying function of \(\ell\), start from the known pair \(s^{-1-c}\leftrightarrow t^c/\Gamma(1+c)\). Multiplying by \(k_1^c\),

\[
\frac{e^{c\ell}}{s}\leftrightarrow\frac{(k_1t)^c}{\Gamma(1+c)}
=e^{c[\ln(k_1t)+\gamma]}\left(1-\frac{\pi^2c^2}{12}+\cdots\right),
\]

where \(\ln\Gamma(1+c)=-\gamma c+\pi^2c^2/12+\cdots\) has been used. Matching powers of \(c\) shows that, to leading order, \(\ell\) is replaced by \(\Lambda=\ln(k_1t)+\gamma\). The first correction is \(-(\pi^2/12)G''(\Lambda)\), which is small when \(G\) varies slowly.

Set \(L=\Lambda/w\). The derivative of \(L/(1-rL)\) with respect to \(L\) is \(1/(1-rL)^2\), and \(dL/dt=1/(wt)\). The outflow is \(dM/dt\), and \(p\) is \(k_BT/S\) times the outflow. Thus

\[
p(t)\simeq\frac{k_BT(N_0+rg_0)}{Swt}\,
\frac{1-r}{(1-rL)^2}. \tag{13}
\]

For \(r=0\) this is equation (10) without lag. For \(r>0\), the last factor grows with time. It lies between \(1-r\) and \(1/(1-r)\), its values at \(L=0\) and \(L=1\), neither of which is reached inside the window. Readsorption holds molecules back at first and returns them later.

For \(\sigma=0.001\), \(r=0.421\). At 10 s, \(L=0.578\) and \(1-rL=0.757\), so the last factor in (13) is \(0.579/0.573=1.01\). The effective inventory is \(N_0+rg_0=2.31\times10^{17}\), which is 15% above \(N_0\). The predicted pressure is

\[
4.76\times10^{-4}\ \mathrm{Pa}\times1.15\times1.01
=5.5\times10^{-4}\ \mathrm{Pa},
\]

in agreement with the inversion of (12). At 5, 10 and 30 s, equation (13) is within about 2% of that inversion. The target pressure is now reached at 64 s instead of 47 s.

### When readsorption destroys the inverse-time law

Take the logarithm of (13) and differentiate with respect to \(\ln t\). Since \(dL/d\ln t=1/w\),

\[
\frac{d\ln p}{d\ln t}\simeq-1+\frac{2r}{w(1-rL)}. \tag{14}
\]

Equation (6) identifies \(1-L\) as the fraction that would remain without readsorption, so \(L\le1\) inside the window. The correction is then at most

\[
\frac{2r}{w(1-r)}=\frac{2C}{Sw}.
\]

If this number is small, the decay is nearly inverse-time throughout the window. For the simple prefactor of equation (10) to hold throughout the window, more is required, namely \(C\ll S\). A wide energy band can preserve the exponent even when readsorption changes the pressure appreciably.

For \(\sigma=0.001\), the bound is 0.125. At 10 s equation (14) predicts an exponent of \(-0.90\), and inversion of (12) gives \(-0.92\). For \(\sigma=0.1\), \(C/S=73\) and the bound is about 12.5, so the condition fails. The computed exponent at 10 s is then \(-0.65\). This is a local value: the exponent rises steadily with time, and no single power describes the decay. A slower decay does not mean a longer purge to a given target. For \(\sigma=0.1\), \(r=0.986\), and at 10 s the last factor in (13) is only about 0.07. With the effective inventory \(1.36N_0\), the pressure is then roughly a tenth of its value without readsorption and already below \(10^{-4}\) Pa. The wall holds the precursor instead of releasing it, so the target is met early while most of the inventory remains adsorbed. The time to the target does not grow monotonically with \(\sigma\).

The low-filling assumption must be checked separately. Over the whole purge, the wall captures \((C/S)(N_0+g_0)\) molecules, because capture and pumping stand in the ratio \(C/S\). Ignoring their later desorption gives an upper bound on the filling of any energy class:

\[
\theta\le\theta_0\left[1+\frac CS\left(1+\frac{g_0}{N_0}\right)\right].
\]

With \(10^{19}\) sites per square metre, the initial filling is \(\theta_0=0.10\). For \(\sigma=0.001\), the bound is 0.20. Site blocking would therefore lower the capture coefficient \(C\) by at most about one fifth of its assumed value, and the 64 s purge time should be read with that limitation. For \(\sigma=0.1\) the bound exceeds one and guarantees nothing. The exponent \(-0.65\) is a property of the linear equations; whether site blocking would change it is not settled here.

The expression for \(C\) assumes that the gas next to the wall has the mean composition. In a carrier gas, diffusion to the wall limits the capture, and for \(\sigma=0.1\) the true \(C/S\) can lie well below 73. Pressure gradients along the reactor and diffusion in pores are also absent. Either can add delays of its own, so an inverse-time pressure record does not by itself establish a uniform distribution of desorption energies. The computed values for all cases are listed in the numerical output.

## Numbers as computed

```
Temperature: 400 K; kB*T: 0.03447 eV
Desorption energies: 0.90 to 1.30 eV
Desorption prefactor: 1.0e+13 1/s
Energy width over kB*T, w: 11.605
Fastest release time: 0.02185 s
Slowest release time: 2394.9 s
Wall area: 0.20 m^2; loading: 1.0e+18 1/m^2
Initial wall molecules N0: 2.00e+17
Volume: 2.0e-03 m^3; purge flow: 2.0e-02 m^3/s
Gas flush time: 0.100 s
Initial partial pressure: 0.20 Pa
Initial gas molecules g0: 7.243e+16
Window tolerance: 5 percent
Guaranteed release window: 0.0806 to 59.87 s
Largest release error in window: 2.50 percent
Minimum w for this window: 4.994
Retained wall fraction at 10 s: 0.4227
Logarithmic estimate of that fraction: 0.4224
Fraction released from 1 to 10 s: 0.1981
Predicted fraction per decade: 0.1984
No readsorption: t (s), p (Pa), 1/t law (Pa), release exponent
      0.1  1.2917e-01  4.7590e-02  -0.9524
      1.0  5.3945e-03  4.7590e-03  -1.0004
     10.0  4.7877e-04  4.7590e-04  -1.0042
    100.0  4.5691e-05  4.7590e-05  -1.0418
   1000.0  3.1350e-06  4.7590e-06  -1.4176
   5000.0  1.1799e-07  9.5180e-07  -3.0878
Gas-lag factor at 10 s: 1.01025
Nonuniform density parameter alpha: 0.3
Its release exponent at 10 s: -1.3009
Release ratio at 1 s, 410 K to 400 K: 1.0244
Same ratio at 5000 s: 0.0439
Target partial pressure: 1.0e-04 Pa
Purge time, full solution: 46.77 s
Purge time, 1/t estimate: 47.59 s
Purge time, gas flushing alone: 0.760 s
Molecular mass: 100 u; mean speed: 291.0 m/s
Weak sticking probability: 0.001
Weak wall capture C: 0.01455 m^3/s
Readsorbed fraction r: 0.4211
Exponent criterion 2C/(S*w): 0.1254
Site density: 1.0e+19 1/m^2
Initial site filling: 0.100; upper bound: 0.199
With readsorption: t (s), p (Pa), asymptotic p (Pa)
    5.0  1.0433e-03  1.0387e-03
   10.0  5.5107e-04  5.5444e-04
   30.0  2.0167e-04  2.0594e-04
Pressure exponent at 10 s: -0.9171; asymptotic: -0.9041
Purge time with readsorption: 64.38 s
Strong sticking probability: 0.1; C/S: 72.75
Strong-capture exponent at 10 s: -0.6507
```
